\section{Two photons, massless fermions}

Take $e^-(p)\,e^+(q)\to\gamma(k_1)\gamma(k_2)$ at tree level with $m=0$, in the centre-of-mass frame, with $\hbar=c=1$, metric $(+---)$ and the coupling removed. With $E=\sqrt s/2$ the momenta are $p=E(1,\hat z)$, $q=E(1,-\hat z)$, $k_{1,2}=E(1,\pm\hat n)$, and $c=\hat z\cdot\hat n=\cos\theta$. The two diagrams give
\begin{equation}
A=\bar v\Big[\frac{\not\varepsilon_2^*(\not p-\not k_1)\not\varepsilon_1^*}{-2p\cdot k_1}+\frac{\not\varepsilon_1^*(\not p-\not k_2)\not\varepsilon_2^*}{-2p\cdot k_2}\Big]u .
\end{equation}
All slashed vectors here are purely spatial: $p-k_{1,2}=E(0,\hat z\mp\hat n)$, and $p\cdot k_{1,2}=E^2(1\mp c)$. In the chiral representation a spatial $\not a$ has the off-diagonal blocks $\mp\vec a\cdot\vec\sigma$. Three such matrices followed by the $\gamma^0$ in $\bar v$ connect $u_R$ with $v_R$ and $u_L$ with $v_L$, so two of the four spin combinations vanish. The Dirac equation gives $(1-\sigma_z)u_R=0$ and $(1+\sigma_z)v_R=0$, hence $u_R=\sqrt{2E}\,|{\uparrow}\rangle$, $v_R=\sqrt{2E}\,|{\downarrow}\rangle$. The powers of $E$ cancel, and up to an overall sign
\begin{equation}
A^R=\langle{\downarrow}|\Big[\frac{e_2\,(\hat z-\hat n)\cdot\vec\sigma\,e_1}{1-c}+\frac{e_1\,(\hat z+\hat n)\cdot\vec\sigma\,e_2}{1+c}\Big]|{\uparrow}\rangle,\qquad e_i=\vec\varepsilon_i^{\,*}\cdot\vec\sigma .
\end{equation}
Each photon carries $\varepsilon_\pm=(\hat\theta\pm i\hat\varphi)/\sqrt2$, built from the polar unit vectors of its own direction. Photon 2 has the same $\hat\theta$ as photon 1 and the opposite $\hat\varphi$. Let $|\pm\rangle$ be the spin states along $\hat n$, $|+\rangle=(\cos\frac\theta2,\sin\frac\theta2)$, $|-\rangle=(-\sin\frac\theta2,\cos\frac\theta2)$, and $S_\pm=|\pm\rangle\langle\mp|$. Since $\sigma_\theta\pm i\sigma_\varphi=2S_\pm$, helicity $\lambda=\pm$ gives $e_1=\sqrt2S_{-\lambda}$ and $e_2=\sqrt2S_{\lambda}$.

For helicities $(+,+)$ the first term is $2|+\rangle\langle-|(\hat z-\hat n)\cdot\vec\sigma|-\rangle\langle+|/(1-c)=2|+\rangle\langle+|$, because the diagonal element is $-(c-1)$. The second is $2|-\rangle\langle-|$ in the same way. Their sum is twice the unit matrix and $\langle{\downarrow}|{\uparrow}\rangle=0$, so $A_{++}=0$; for $(-,-)$ the sum is $-2$ times the unit matrix. For $(+,-)$ both $e_i$ equal $\sqrt2S_-$, the off-diagonal element of $\hat n\cdot\vec\sigma$ vanishes and that of $\sigma_z$ is $\hat z\cdot\hat\theta=-\sin\theta$. With $1/(1-c)+1/(1+c)=2/\sin^2\theta$,
\begin{align}
A^R_{+-}&=-\frac{4}{\sin\theta}\langle{\downarrow}|-\rangle\langle+|{\uparrow}\rangle=-\frac{2(1+c)}{\sin\theta},\\
A^R_{-+}&=-\frac{4}{\sin\theta}\langle{\downarrow}|+\rangle\langle-|{\uparrow}\rangle=+\frac{2(1-c)}{\sin\theta}.
\end{align}
The left-handed line exchanges $\uparrow$ and $\downarrow$, which exchanges the two values. The spin- and helicity-summed square is
\begin{equation}
F=2\cdot4\Big[\frac{1+c}{1-c}+\frac{1-c}{1+c}\Big]=16\,\frac{1+c^2}{1-c^2},
\end{equation}
and $\sum_sA_{+-}A^*_{-+}=2\cdot(-4)=-8$ at every angle.

Now give photon $i$ the single vector $\varepsilon(\phi_i)=e^{i\phi_i}\varepsilon_++e^{-i\phi_i}\varepsilon_-$. The amplitude is linear in $\varepsilon^*$, so $A(\phi)=A_{+-}e^{-i(\phi_1-\phi_2)}+A_{-+}e^{i(\phi_1-\phi_2)}$ and
\begin{equation}
f=\sum_s|A(\phi)|^2=F-16\cos 2(\phi_1-\phi_2).
\end{equation}
For independent uniform phases the cosine averages to zero, so the mean of $f$ is $F$. Its variance is $16^2/2=128$, or relative to $F^2$
\begin{equation}
\delta(c)=\frac{(1-c^2)^2}{2(1+c^2)^2}\le\frac12 .
\end{equation}
If one phase is shared by both photons, the cosine equals 1 and $f=F-16$, a bias of $-(1-c^2)/(1+c^2)$ relative to $F$. At $c=0.5$ one has $F=26.667$, $\delta=0.180$, and a shared phase returns $10.667$, which is 60\% below $F$. Drawing a helicity pair at random and multiplying by 4 gives $4\cdot F/2=2F$ for half of the draws and 0 for the rest, a relative variance of 1. The numerical check reproduces these values from the full amplitude with the physical electron mass.

\section{The setting and what it requires}

A program that integrates $e^-e^+\to n\gamma$ by Monte Carlo can treat the photon polarizations at each phase-space point $x$ in three ways: the explicit sum over $2^n$ helicity configurations, one random configuration weighted by $2^n$, or one random phase per photon. Fermion spins $s$ are summed explicitly throughout. The random options presuppose an observable that is linear in the squared amplitude, since the estimate is correct only after the average over the draws. The random phases also require it to be blind to photon polarization, whereas a random helicity is a known label that the observable may use. Inserting $\varepsilon_\pm=(e_1\pm ie_2)/\sqrt2$ for any real transverse pair $e_1,e_2$ gives $\varepsilon(\phi)=\sqrt2(\cos\phi\,e_1-\sin\phi\,e_2)$: the random phase is a random linear polarization of norm $\sqrt2$. Other phase conventions for $\varepsilon_\pm$ shift $\phi$ and multiply $A$ by an overall phase.

\subsection{Mean and variance}

Let $A_\lambda$, $\lambda\in\{\pm1\}^n$, be the helicity amplitudes, $\rho_{\lambda\lambda'}=\sum_sA_\lambda A^*_{\lambda'}$ and $F=\operatorname{tr}\rho$. Linearity in each $\varepsilon_i^*$ gives $A(\phi)=\sum_\lambda A_\lambda e^{-i\lambda\cdot\phi}$. Collecting the terms of $|A|^2$ with equal $\lambda-\lambda'=2m$,
\begin{equation}
f=\sum_{m\in\{0,\pm1\}^n}c_m\,e^{-2im\cdot\phi},\qquad c_m=\sum_{\lambda-\lambda'=2m}\rho_{\lambda\lambda'},\qquad c_0=F .
\end{equation}
For independent phases uniform on $[0,\pi)$ the average factorizes, and $\pi^{-1}\int_0^\pi e^{-2im\phi}d\phi=\delta_{m0}$ for integer $m$. Therefore $\mathrm E_\phi f=F$, for any mass and any momenta. Because $f$ is real, $f^2=ff^*=\sum_{m,m'}c_mc^*_{m'}e^{-2i(m-m')\cdot\phi}$, and the same integral leaves $m=m'$:
\begin{equation}
\operatorname{Var}_\phi f=\sum_{m\ne0}|c_m|^2 .
\end{equation}
A shared phase turns the exponent into $-2i\phi\sum_im_i$ and keeps every $c_m$ with $\sum_im_i=0$. The random helicity has $f_h=2^n\rho_{\lambda\lambda}$ with probability $2^{-n}$, so $\mathrm Ef_h=F$ and $\mathrm Ef_h^2=2^n\sum_\lambda\rho_{\lambda\lambda}^2$. Phases are noisy through the interference between helicities, random helicities through their unequal populations.

If each phase is drawn from the grid $\phi_0+\pi j/N$, $j=0,\dots,N-1$, the geometric sum $N^{-1}\sum_je^{-2\pi imj/N}$ is 1 when $N$ divides $m$ and 0 otherwise. The function $f$ has $|m_i|\le1$ and $f^2$ has $|m_i-m'_i|\le2$. So $N\ge2$ is unbiased and $N\ge3$ has the variance of the continuum. For $N=2$ the variance can depend on $\phi_0$, and the average over the whole grid is the explicit sum over two orthogonal linear polarizations. The program tests the mean and the variance for $n=3$ with a heavy fermion by sending phase grids through the amplitude itself.

\subsection{A bound on the added noise}

Define $r(x)=\mathrm E_\phi f^2/F^2$. The claim is $r\le(3/2)^n$. For one phase and complex $a,b$,
\begin{equation}
\mathrm E\,|ae^{-i\phi}+be^{i\phi}|^4=(|a|^2+|b|^2)^2+2|a|^2|b|^2\le\tfrac32(|a|^2+|b|^2)^2,
\end{equation}
where the equality is the variance formula for $n=1$ and the inequality is $4|a|^2|b|^2\le(|a|^2+|b|^2)^2$. Write $\|g\|=(\mathrm Eg^2)^{1/2}$ and fix the spins. Split $A=ae^{-i\phi_1}+be^{i\phi_1}$, with $a,b$ functions of the other $n-1$ phases. Averaging over $\phi_1$ first, then using the triangle inequality and the claim for $n-1$ phases,
\begin{equation}
\||A|^2\|\le\sqrt{\tfrac32}\,\big(\||a|^2\|+\||b|^2\|\big)\le(\tfrac32)^{n/2}\,\mathrm E(|a|^2+|b|^2)=(\tfrac32)^{n/2}\,\mathrm E|A|^2 .
\end{equation}
The triangle inequality over $s$ then gives $\|f\|\le(3/2)^{n/2}F$. Single values obey the weaker Cauchy--Schwarz bound $|\sum_\lambda A_\lambda e^{-i\lambda\cdot\phi}|^2\le2^n\sum_\lambda|A_\lambda|^2$, that is $f\le2^nF$, which is a safe bound when events are unweighted against a maximum weight.

Soft photons show that the base $3/2$ cannot be lowered. At leading order in $k\to0$ the singular terms are the emissions next to the external spinors. From $(\not p+m)\not\varepsilon^*u=2p\cdot\varepsilon^*u$ with denominator $-2p\cdot k$, and $\bar v\not\varepsilon^*(-\not q+m)=-2q\cdot\varepsilon^*\bar v$ with denominator $-2q\cdot k$, the amplitude acquires the factor $J\cdot\varepsilon^*$ with the real vector $J=q/(q\cdot k)-p/(p\cdot k)$. Two soft photons on one leg factorize through $1/[a(a+b)]+1/[b(a+b)]=1/ab$. Reality of $J$ makes $|J\cdot\varepsilon(\phi)|^2$ equal to its mean times $2\cos^2(\phi+\beta)$ for some angle $\beta$, with mean square $4\cdot\frac38=\frac32$, while both helicities carry equal weight and contribute a factor 1. For a massless hard pair and two soft photons,
\begin{equation}
r=(\tfrac32)^{2}\,[1+\delta(c)],\qquad \mathrm Ef_h^2/F^2=2 ,
\end{equation}
and each further soft photon multiplies $r$ by $3/2$. The test gives $r=3.375$ at $c=0$ and $2.25\times1.18=2.655$ at $c=0.5$, against the bound $5.06$. This limit reaches $(3/2)^{n-1}$, not $(3/2)^n$. It also shows that with a hard pair and two or more soft photons the random helicity is quieter than the random phase.

\subsection{Halving the spin sum}

In a Majorana representation all $\gamma^\mu$ and $\gamma^5$ are imaginary. Let $\Theta\psi=\gamma^5\psi^*$. Conjugation turns $\not a$ into $-\not a^{\,*}$ (the slash of $a^*$) and anticommutation with $\gamma^5$ restores the sign, so $\Theta\not a=\not a^{\,*}\Theta$. Also $\Theta^2=\gamma^5\gamma^{5*}=-1$, and $\overline{\Theta v}\,\Theta w=v^T\gamma^5\gamma^0\gamma^5w^*=v^T\gamma^{0*}w^*=(\bar vw)^*$. Thus $\Theta u$ solves the same Dirac equation with the same norm, and $\overline{\Theta u}\,u=-\overline{\Theta u}\,\Theta\Theta u=-(\bar u\,\Theta u)^*=-\overline{\Theta u}\,u=0$. For $m\ne0$ this makes it the opposite spin state; for $m=0$ the same follows because $\Theta$ reverses chirality. Tree-level denominators are real, so flipping both spins and conjugating all polarization vectors conjugates $A$. Since $\varepsilon_+^*=\varepsilon_-$, this gives $\rho_{\lambda\lambda}=\rho_{-\lambda,-\lambda}$, and for the real $\varepsilon(\phi)$ both electron spins contribute equally to $f$. One electron spin suffices for the explicit sum and for the phases alike, and the factor 2 cancels in their cost ratio. The random helicity does not share this saving, because flipping the spins also flips $\lambda$. With one spin it stays unbiased but is noisier: for $n=2$, $m=0$ the weights $8|A^R_\lambda|^2$ give $\mathrm Ef_h^2/F^2=[(1+c)^4+(1-c)^4]/(1+c^2)^2=2[1+4c^2/(1+c^2)^2]$ in place of 2. The helicity gains quoted below carry both electron spins in all three methods. If the sum and the phases use one spin, those gains are halved when the random helicity keeps both spins. When it uses one spin as well, they fall by the factor by which its total variance grows, which is about 2.3 for $n=2$ and $|\cos\theta|<0.9$. Loop amplitudes with absorptive parts fall outside this argument, whereas the mean and the variance formula use linearity alone. The bound also needs $f$ to be a sum of squared amplitudes.

\section{Cost}

For a subset $S$ of the photons with total momentum $k_S$ define $\psi(\emptyset)=u$ and
\begin{equation}
\psi(S)=\frac{\not p-\not k_S+m}{(p-k_S)^2-m^2}\sum_{i\in S}\not\varepsilon_i^*\,\psi(S\setminus i).
\end{equation}
For the full set the propagator is replaced by $\bar v$. Unrolling the recursion removes the photons one at a time in every order, so each of the $n!$ diagrams appears once; this is tested for $n=4$. Count one unit for each application of a matrix (vertex, propagator or $\bar v$) to the pair of electron spinors. With $h$ polarization vectors per photon a subset of size $k$ has $h^k$ versions, each needing $k$ vertices and one propagator or closing. The binomial theorem and its derivative give
\begin{equation}
C(h)=\sum_{k=1}^n\binom nk(k+1)h^k=nh(1+h)^{n-1}+(1+h)^n-1 .
\end{equation}
A random phase or helicity has $h=1$ and the explicit sum $h=2$:
\begin{equation}
C_\phi=2^{n-1}(n+2)-1,\qquad C_\Sigma=3^{n-1}(2n+3)-1,\qquad K=C_\Sigma/C_\phi .
\end{equation}
A counter inside the recursion confirms both counts. The ratio $2^n$ belongs to a sum that restarts the recursion for each configuration; sharing the sub-results lowers the growth to $(3/2)^n$. For $m\to0$ and photons kept away from the beam directions the two configurations with all helicities equal can be skipped, which saves $n$ vertices and one closing each and gives $K'=[C_\Sigma-2(n+1)]/C_\phi$. Their vanishing was derived above for $n=2$; for $n\le5$ the test finds the all-plus share of $F$ below $10^{-4}$ inside the cuts used below. This recursion is one definite algorithm and is not claimed to be the cheapest, so $K$ should be measured in the program at hand.

\section{Variance per unit cost}

Let $F$ and $f$ include the phase-space weight of the sampler, $I=\mathrm E_xF$, $V_F=\operatorname{Var}_xF$ and $V_\phi=\mathrm E_x\operatorname{Var}_\phi f$. In $(f-I)^2=(f-F)^2+2(f-F)(F-I)+(F-I)^2$ the cross term vanishes on averaging over $\phi$ at fixed $x$, so $\operatorname{Var}f=V_F+V_\phi$. Take the acceptance of the cuts as known, so that it adds no noise of its own. A budget $T$ buys $T/C$ points and a squared error $\operatorname{Var}\cdot C/T$. With an overhead $c_0$ per accepted point common to both methods (momenta, rejected points, building the propagator matrices), the explicit sum needs $\eta$ times the budget of the phases for the same error, where
\begin{equation}
\eta=\frac{(c_0+C_\Sigma)V_F}{(c_0+C_\phi)(V_F+V_\phi)} .
\end{equation}
Set $v=V_F/I^2$ and $R=\mathrm Ef^2/\mathrm EF^2$, the average of $r$ weighted with $F^2$. Then $V_F+V_\phi=\mathrm Ef^2-I^2=I^2[R(1+v)-1]$, and for $c_0=0$
\begin{equation}
\eta=\frac{Kv}{R(1+v)-1},\qquad \eta>1\iff v>v^*=\frac{R-1}{K-R}\quad(K>R).
\end{equation}
For $v\to\infty$ the gain tends to $K/R$. For $v\to0$ with $R>1$ it tends to zero: once importance sampling has flattened the phase-space weight, the polarization noise is all that remains and the explicit sum wins.

The threshold is bounded. Write $K=(a-1)/(b-1)$ with $a=3^{n-1}(2n+3)>b=2^{n-1}(n+2)$; then $K>a/b=B(4n+6)/(3n+6)$ with $B=(3/2)^n$, so $K-B>Bn/(3n+6)$. As $v^*$ increases with $R$ and $R\le B$,
\begin{equation}
v^*\le\frac{B-1}{K-B}<3+\frac6n .
\end{equation}
In this cost model with $c_0=0$, a relative variance above $3+6/n$ guarantees a gain. Setting $\eta=1$ and solving the linear equation for $c_0$ gives the overhead above which the gain is lost,
\begin{equation}
c_0^*=\frac{C_\Sigma V_F-C_\phi(V_F+V_\phi)}{V_\phi}.
\end{equation}

\section{Worked example at $\sqrt s=10$ GeV}

The inputs are $m_e=0.511$ MeV, $\alpha=0.00729735$, and cuts $E_\gamma>0.5$ GeV and $|\cos\theta|<a$ on every photon. Points come from RAMBO and are flat inside the cuts. The cross section is $\sigma=(4\pi\alpha)^n\,\Phi_n\,\epsilon\,\langle F\rangle/(4\cdot n!\cdot2s\beta)$, with 4 from the spin average, $n!$ for identical photons, flux $2s\beta$, $\beta=\sqrt{1-4m_e^2/s}$, and acceptance $\epsilon$. The volume follows from $\Phi_2=1/8\pi$ by splitting off one photon from a system of mass $M$, $\Phi_n(s)=\int_0^s\frac{dM^2}{2\pi}\frac{1-M^2/s}{8\pi}\Phi_{n-1}(M^2)$. Each step supplies $1/16\pi^2=(2\pi)^{-3}\pi/2$ and $\int_0^s(1-M^2/s)(M^2)^{n-3}dM^2=s^{n-2}/[(n-1)(n-2)]$, so $\Phi_n=(2\pi)^{4-3n}(\pi/2)^{n-1}s^{n-2}/[(n-1)!\,(n-2)!]$. The cross sections are tree-level numbers without virtual or further real corrections.

\subsection{Two photons}

In units $G=F/16=2/(1-c^2)-1$, with $c$ flat in $|c|<a$ and $L=\ln\frac{1+a}{1-a}$, the integrals $\int_0^a\frac{dc}{1-c^2}=\frac L2$ and $\int_0^a\frac{dc}{(1-c^2)^2}=\frac{a}{2(1-a^2)}+\frac L4$ give
\begin{equation}
\langle G\rangle=\frac La-1,\qquad\langle G^2\rangle=\frac{2}{1-a^2}-\frac La+1,\qquad V_\phi=\frac{128}{16^2}=\frac12 .
\end{equation}
Here $K=20/7=2.857$ and $\eta=KV_F/(V_F+\frac12)$. For $a=0.9$, $V_F=8.2547-2.2716^2=3.0946$ and $\eta=2.857\times3.0946/3.5946=2.46$; the sampled variances give $2.435\pm0.014$. For $a=0.5$, $V_F=1.4694-1.1972^2=0.0361$ and $\eta=2.857\times0.0361/0.5361=0.192$, so the phases cost about five times more, and $c_0^*=-6.1$ is negative: with a known acceptance they lose at any overhead. Break-even requires $V_F=1/[2(K-1)]=0.2692$, reached at $a=0.704$; with $K'=2$ it requires $V_F=0.5$ and $a=0.763$. A random helicity drawn from all four configurations adds the variance $\langle G^2\rangle$ instead of $\frac12$ and loses to the explicit sum for both cuts, with sampled gains $\eta=0.068$ for $a=0.5$ and $0.775$ for $a=0.9$. Drawn only from $(+,-)$ and $(-,+)$, with weight 2 and both electron spins summed, it returns $F$ at every point in the massless limit, adds no noise and is cheaper than the explicit sum.

With $\Phi_2=1/8\pi$, $\epsilon=a$ and $\beta\simeq1$ the cross section is $2\pi\alpha^2a\langle G\rangle/s$. For $a=0.9$ this is $2\pi(0.00729735)^2\times0.9\times2.2716/100$ GeV$^{-2}$, and $1\,\mathrm{GeV}^{-2}=3.89379\times10^8$ pb gives 2664 pb. The Monte Carlo values are $2647\pm15$ pb (sum) and $2639\pm16$ pb (phases), at equal numbers of points and with the noise of $\epsilon$ included.

\subsection{Three to five photons, $a=0.9$}

At each point $\operatorname{Var}_\phi f$ and the helicity variance are computed from $\rho$, and errors are jackknife estimates over 20 blocks.
\begin{center}
\begin{tabular}{cccccc}
$n$ & $K$ & $v$ & $R$ & $\eta$ phase & $\eta$ helicity\\
3 & 4.211 & $3.2\pm0.2$ & $1.584\pm0.008$ & $2.38\pm0.03$ & $1.70\pm0.02$\\
4 & 6.298 & $7\pm2$ & $2.31\pm0.02$ & $2.5\pm0.1$ & $2.6\pm0.15$\\
5 & 9.477 & $16\pm9$ & $3.5\pm0.4$ & $2.6\pm0.15$ & $3.9\pm0.9$
\end{tabular}
\end{center}
For $n=3$, $\eta=4.211\times3.217/(1.584\times4.217-1)=13.55/5.68=2.38$ and $v^*=0.584/2.627=0.22$, far below the worst-case bound $2.84$. The cross sections from the sum and from the phases are $62.3\pm1.1$ and $63.7\pm1.6$ pb for $n=3$, $0.68\pm0.03$ and $0.71\pm0.07$ pb for $n=4$, and $0.0046\pm0.0005$ and $0.0046\pm0.0007$ pb for $n=5$.

The gain over the sharing recursion stays near 2.5 while $K$ grows from 2.9 to 9.5, because $R$ grows with it: $1.06$, $1.58$, $2.31$, $3.5$ for $n=2$ to 5, a factor close to $3/2$ per photon. The random helicity, drawn here from all $2^n$ configurations, is level with the phases at $n=4$; its lead at $n=5$ is about one and a half standard errors and is undecided in this sample of 1500 points. Leaving out the two negligible configurations would lower its noise. Both statements assume that no method halves the spin sum. Against the restarting sum the gains are $4.5$, $6.4$ and $8.7$, and with $K'$ they are $2.15$, $2.4$ and $2.5$. The largest sampled $r$, $2.23$, $3.28$ and $4.61$, lies below $(3/2)^{n-1}$ in each case, which is an observation and not a proven bound.

The gain estimated from one actual draw of phases per point is $2.19\pm0.16$ for $n=3$, but $1.0\pm1.6$ for $n=4$ (4000 points) and $4.9\pm4.7$ for $n=5$ (1500 points). The last two are compatible with the table and carry no information on which method wins. For those multiplicities the comparison rests on the variance formula, whose pointwise prediction is tested against the drawn values for every $n$.

\section{Choosing the setting}

The decision needs $v$, $R$, $K$ and $c_0$ for the sampler in use. A pilot run with the full $\rho$ at each point yields $v$ and $R$ without phase noise, and the sampled gains for $n=4,5$ show that a short run with drawn phases can fail to do so. For a sampling density $g$ the weight of $r$ in $R$ is $F^2/g$ in flat measure, which becomes $F$ as $g$ approaches the ideal $g\propto F$. The $F$-weighted values are $1.654$, $2.352$ and $3.369$ for $n=3,4,5$, giving $v^*=0.654/2.557=0.26$, $1.352/3.946=0.34$ and $2.369/6.108=0.39$, near the flat-sampling thresholds $0.22$, $0.33$ and $0.43$. For $n=3$ to 5, these cuts and $c_0=0$ (for $n=2$, $a=0.9$ the flat-sampling threshold is only $0.03$), a sampler whose event weights have a relative variance well above 0.4 gains from phases, and one well below 0.2 should keep the explicit sum if its acceptance is known. If the acceptance is estimated from the same points, its noise is common to both methods and can turn the comparison in favour of the phases.

The overhead has to be compared with $c_0^*$, which in the flat samples above is about $61$, $119$ and $239$ units, or $61/19\approx3$, $119/47\approx2.5$ and $239/111\approx2$ times $C_\phi$. With flat sampling and a known acceptance an overhead above that per accepted point removes the gain; another sampler changes $V_F$ and $V_\phi$ and has its own $c_0^*$. Drawing the phases independently for each photon keeps the estimate unbiased, whereas one common phase can bias it, and a three-point grid has the same mean and variance as a continuous draw. When most photons are soft relative to a hard pair, the factor $3/2$ per soft photon against 1 makes the random helicity worth comparing. With two or three soft photons the phases can still be cheaper, because they halve the spin sum at no cost in variance. When the observable resolves a photon's polarization, that photon has to be kept out of the phase average.

\section*{What the check program prints}
Only the program's output is given here, without the listing.
\begin{verbatim}
m_e = 5.109990e-04 GeV, alpha = 0.00729735, 1 GeV^-2 = 3.89379e+08 pb
sqrt(s) = 10.0 GeV, E_gamma > 0.5 GeV, |cos| < 0.9
n=2, cos=0.5: F = 26.66667, |c_(+1,-1)| = 8.00000 (dimensionless)
  Var/F^2 phase = 0.18000, helicity = 1.00000
  shared phase mean = 10.66667, relative bias = -0.60000
n=4 with soft photons 1e-05, 2e-05 GeV, Ef^2/F^2 (bound 5.0625):
  cos=0.0: soft phases only 2.2500, all phases 3.3750, helicity 2.0000
  cos=0.5: soft phases only 2.2500, all phases 2.6550, helicity 2.0000
--- n=2, |cos|<0.5, 20000 points, acceptance 0.5019
units: C_phi=7, C_sum=20, K=2.857, K'=2.000, naive K=4, (3/2)^n=2.250
sigma sum = 782.9 +- 2.6 pb, phase = 783 +- 4.2 pb
v = 0.025 +- 0.000, R = 1.340 +- 0.001, F-weighted R = 1.357, max r = 1.500
eta phase = 0.192 +- 0.001, sampled = 0.192 +- 0.001, helicity = 0.068 +- 0.000
eta with K' = 0.134, vs naive = 0.268
v* = 0.224, worst v* = 2.059, c0* = -6.1 units
closed form (F/16): mean 1.1972, <F^2> 1.4694, V_F 0.0361, V_phi 0.5000
closed form: v = 0.0252, eta = 0.1924, sigma = 779.88 pb
--- n=2, |cos|<0.9, 20000 points, acceptance 0.8983
units: C_phi=7, C_sum=20, K=2.857, K'=2.000, naive K=4, (3/2)^n=2.250
sigma sum = 2647 +- 15 pb, phase = 2639 +- 16 pb
v = 0.592 +- 0.005, R = 1.061 +- 0.001, F-weighted R = 1.139, max r = 1.500
eta phase = 2.453 +- 0.007, sampled = 2.435 +- 0.014, helicity = 0.775 +- 0.003
eta with K' = 1.717, vs naive = 3.434
v* = 0.034, worst v* = 2.059, c0* = 71.8 units
closed form (F/16): mean 2.2716, <F^2> 8.2547, V_F 3.0946, V_phi 0.5000
closed form: v = 0.5997, eta = 2.4597, sigma = 2663.53 pb
--- n=3, |cos|<0.9, 10000 points, acceptance 0.7333
units: C_phi=19, C_sum=80, K=4.211, K'=3.789, naive K=8, (3/2)^n=3.375
sigma sum = 62.3 +- 1.1 pb, phase = 63.73 +- 1.6 pb
v = 3.217 +- 0.225, R = 1.584 +- 0.008, F-weighted R = 1.654, max r = 2.232
eta phase = 2.384 +- 0.029, sampled = 2.187 +- 0.158, helicity = 1.696 +- 0.023
eta with K' = 2.146, vs naive = 4.530
v* = 0.223, worst v* = 2.843, c0* = 60.6 units
--- n=4, |cos|<0.9, 4000 points, acceptance 0.6004
units: C_phi=47, C_sum=296, K=6.298, K'=6.085, naive K=16, (3/2)^n=5.062
sigma sum = 0.6782 +- 0.028 pb, phase = 0.7087 +- 0.07 pb
v = 6.790 +- 2.066, R = 2.311 +- 0.018, F-weighted R = 2.352, max r = 3.282
eta phase = 2.516 +- 0.093, sampled = 0.997 +- 1.639, helicity = 2.579 +- 0.149
eta with K' = 2.431, vs naive = 6.391
v* = 0.329, worst v* = 3.288, c0* = 118.6 units
--- n=5, |cos|<0.9, 1500 points, acceptance 0.4553
units: C_phi=111, C_sum=1052, K=9.477, K'=9.369, naive K=32, (3/2)^n=7.594
sigma sum = 0.004607 +- 0.00048 pb, phase = 0.004618 +- 0.00067 pb
v = 15.948 +- 9.170, R = 3.527 +- 0.354, F-weighted R = 3.369, max r = 4.613
eta phase = 2.572 +- 0.150, sampled = 4.852 +- 4.683, helicity = 3.915 +- 0.908
eta with K' = 2.542, vs naive = 8.683
v* = 0.425, worst v* = 3.500, c0* = 239.4 units
n=2 break-even with K=2.857: V_F = 0.2692, |cos| cut = 0.7038
n=2 break-even with K'=2.000: V_F = 0.5000, |cos| cut = 0.7631
finished without a failed check
\end{verbatim}
